Lorenz ratio of a free-electron metal with phonon and impurity scattering, part 2

Why does a metal's Lorenz ratio L = κρ/T fall below the Wiedemann-Franz value L0? Free electrons (density n, Fermi wavevector k_F, density of states N0 per spin) scatter from impurities and equilibrium Debye phonons (ω = cq, q ≤ q_D, Θ = c q_D, coupling constant G), without umklapp. Rydberg units (ħ = 2m = e²/2 = k_B = 1) give L0 = 1.645; W = 1/κ and

η = (ε − μ)/T,  z = ω/T,  x = Θ/T,  t = T/Θ = 1/x,  a = q_D²/(2k_F²)

With Fermi and Bose functions f and n_ω, let w = f(1 − f), z²β = [(z/2)/sinh(z/2)]² and J_p(x) = ∫₀^x z^p β(z) dz. The occupation deviates by φ(η) k̂_x w/T. A collision takes η to η' = η + z through an angle θ, 1 − cos θ = a z²/x². Then

ρ = m γ_ρ/(ne²),   W = m γ_W/(ne² L0 T),   L/L0 = γ_ρ/γ_W
γ_ρ = min over φ of R[φ]/(∫φ w dη)²
γ_W = min over φ of (π²/3) R[φ]/(∫φ η w dη)²

where R = R_imp + R_ph, R_imp = γ0 ∫φ² w dη and

R_ph[φ] = (2πλT/x²) ∫₀^x dz z² n_ω ∫dη f(η)[1 − f(η+z)] { (φ − φ')² + 2φφ' a z²/x² }

Here λ = N0 G q_D²/(2k_F² c) and α²F = λ(ω/Θ)². The terms in braces are called vertical (energy change) and horizontal (turning). Trial functions φ = 1 (charge) and φ = η (heat) give

γ_ρ = 4πλ a T J5(x)/x⁴
γ_vert = 4πλT · 3J5(x)/(2π²x²)

For T ≪ Θ these become B t⁵ and A t³, with B = 0.4964 Ry and A = 0.09506 Ry. J5(∞) = 124.43 and J7(∞) = 5082.1. The second window integral is

n_ω ∫η η' f(1 − f') dη = z β(z) (π²/3 − z²/6)

The example has Θ = 0.002 Ry, λ = 0.2, a = 0.7937, γ0 = 10⁻⁶ Ry and m/(ne²) = 28.27. At t = 0.1 the collision rate is γ_c = 3.594×10⁻⁵ Ry. Units: ρ 43.48 μΩ cm, κ 5393 W/(m K).

10. Fourth contribution: turning the heat current

The horizontal term for φ = η uses the second window integral:

γ_hor = (3/π²)(2πλT/x²)(2a/x²) ∫₀^x z⁵β (π²/3 − z²/6) dz = 4πλ a T [J5 − J7/(2π²)]/x⁴

The first part is exactly γ_ρ. The second part is a negative inelastic correction, and it can win. At t = 0.1, J7/(2π²) = 3972.1/19.74 = 201.2, and

γ_hor = 5.027×10⁻⁴ × 0.7937 × (116.4 − 201.2)/10⁴ = −3.385×10⁻⁶ Ry

The sign follows from the factor φφ'. For z² > 2π² the average of ηη' is negative, since the step carries the electron across μ. An electron above μ that ends below μ and is also turned backwards carries heat the same way as before, so in such a collision turning undoes part of the vertical damage. The sum cannot be negative, since φ² + φ'² − 2φφ' cos θ ≥ 0. Here γ_W = 8.891×10⁻⁵ − 0.339×10⁻⁵ = 8.552×10⁻⁵ Ry, the horizontal part being −4% of the total, and γ_c/γ_W = 0.42.

11. The pure metal at lowest order

Dividing γ_vert + γ_hor by γ_ρ,

L0/L = 1 + 3x²/(2π²a) − J7/(2π²J5)

The ratio J7/J5 is an average of z² over 0 ≤ z ≤ x and is below x². With a ≤ 2 the second term is at least 3x²/(4π²), larger than x²/(2π²). So L < L0 at every temperature at this order.

The decrease on cooling is monotonic for a < 3/2. With p(z) = z⁵β, d(J7/J5)/dx = p(x)(x² − J7/J5)/J5 < p(x)x²/J5. Since z²β decreases with z, J5 = ∫z³(z²β)dz ≥ x²β(x) x⁴/4 = x p(x)/4, so the derivative is below 4x. Then d(L0/L)/dx > 3x/(π²a) − 2x/π², which is positive for a < 3/2, and the model has a = 0.79. The pure metal has no dip at this order.

For T ≫ Θ, J7/J5 → 2x²/3 and

L0/L − 1 → x² [3/(2π²a) − 1/(3π²)] = x² (0.1915 − 0.0338)

which is 0.0394 at T = 2Θ. The law returns because the collisions become quasi-elastic on the scale T. For T ≪ Θ,

L/L0 → (B/A) t² = (2π²a/3) t² = 5.222 t²

The coupling λ cancels from L/L0. At t = 0.1 the full expression gives 4.643×10⁻⁶/8.552×10⁻⁵ = 0.0543.

12. What the trial functions miss

The rates above are upper bounds, and a ratio of two upper bounds bounds nothing. The true φ follows from making R stationary. Writing f = e^(−η/2)/(2cosh(η/2)), 1 − f' = e^(η'/2)/(2cosh(η'/2)) and n_ω = e^(−z/2)/(2sinh(z/2)), the exponentials cancel, and

n_ω f(1 − f') = K(η,z) = 1/[8 sinh(|z|/2) cosh(η/2) cosh((η+z)/2)]

which is symmetric in η and η'. In the bilinear form the braces are ψφ + ψ'φ' − cos θ (ψφ' + ψ'φ). Relabelling η ↔ η' in the terms with ψ' turns them into the z < 0 half of one integral. Setting R[ψ,φ] = ∫ψ b w dη for all ψ gives

γ0 w φ(η) + (2πλT/x²) ∫_(−x)^(x) dz z² K(η,z) [φ(η) − (1 − a z²/x²) φ(η+z)] = b(η) w(η)

with b = 1 for charge and b = √3 η/π for heat. At the solution R[φ] = ∫bφw, so the rate R/(∫bφw)² is 1/∫bφw. The operator is even under η → −η, so charge lives in the even sector and heat in the odd one.

Heat at T ≪ Θ, γ0 = 0. The limits go to ±∞ and a z²/x² → 0. The equation then contains no parameter except the prefactor, so φ = (x²/λT) u(η) with u universal, and γ_W = C A t³ with a pure number C ≤ 1. The limit is regular because the only function annihilated by the vertical operator is a constant, which is even. The T² law is thus exact in this model, with relative corrections of order a t². That C is below 1 follows from large η, where emission dominates and K/w → 1 for −η < z < 0. A linear φ would make the left side grow as ∫₀^η z³ dz ∝ η⁴ against a source ∝ η, so the true φ must level off.

Charge at T ≪ Θ. Write R = V + H for vertical and horizontal parts and φ = 1 + δ with ∫δw = 0. Since V[1,δ] = 0, R = H[1] + 2H[1,δ] + V[δ] + H[δ]. H carries a factor a t² relative to V, so the optimal δ is of order a t² and lowers R by a relative amount of order a t². Fast vertical scattering keeps φ flat, and the Bloch-Grüneisen T⁵ coefficient is exact as t → 0.

The equation was solved on a uniform η grid with |η| ≤ 30 (24 at T = 2Θ) and step at most 0.1, commensurate with x, using the trapezoid rule with Gregory end weights at the Debye cutoff and direct solution of the linear system. Results from it are called exact below, meaning exact within the model at leading order in T/E_F. It gives

C = 0.661

so the trial W is too high by 1/0.661 − 1 = 51% relative to the exact one at low temperature, and L/L0 → (5.222/0.6614) t² = 7.90 t². The logarithmic slopes between t = 1/80 and 1/60 are 4.995 for ρ and 1.997 for W. In SI, W/T² = 28.27 × 0.6614 × 0.09506/(1.645 × Θ³) = 1.351×10⁸ in atomic units; dividing by 5393 and by the square of 1.579×10⁵ K per Ry gives W = 1.0×10⁻⁶ (T/K)² m K/W.

The role of the angle can be isolated in the exact equation by replacing a with a/4, which halves sin(θ/2) in every collision, and so every small scattering angle, and leaves energies and collision rates alone. At t = 0.025 the resistivity falls by a factor 3.978, while W before over W after is 0.9970, a rise of 0.3%. The shortfall from 4 is the a t² correction: 4(1 − ¾ϵ) = 3.978 gives ϵ = 0.7% for the lowering of ρ below its trial value. The rise of W has the sign of the negative horizontal term, whose trial estimate is 1 + ¾ × (5.222/1600)(1 − 5082.1/(19.74 × 124.43)) = 0.9974.

The table gives the exact ρ and W of the pure metal in atomic units, L/L0 for the pure metal from the trial formula and the exact solution, and the same pair with γ0 = 10⁻⁶ Ry.

t      ρ          W       pure: trial  exact    impure: trial  exact
1.00   2.66×10⁻²  9.39    0.864        0.862    0.864          0.862
0.50   1.12×10⁻²  11.3    0.612        0.605    0.612          0.605
0.20   1.65×10⁻³  12.3    0.197        0.204    0.200          0.206
0.10   1.19×10⁻⁴  5.01    0.054        0.072    0.065          0.088
0.05   4.26×10⁻⁶  1.33    0.013        0.020    0.091          0.129
0.02   4.47×10⁻⁸  0.216   0.0021       0.0032   0.570          0.623
0.01   1.40×10⁻⁹  0.0540  0.0005       0.0008   0.913          0.919

Several features deserve comment. The exact pure ratio decreases through all rows. It lies slightly below the trial ratio at t = 1 and 0.5 and above it at lower t, as a ratio of bounds is free to do. At t = 0.1 the exact rates are γ_ρ = 4.215×10⁻⁶ and γ_W = 5.829×10⁻⁵ Ry, 9% and 32% below the trial values, and the collision counts become 8.5 for charge and 0.62 for heat. At t = 0.01 the trial resistivity 28.27 × 0.4964×10⁻¹⁰ = 1.404×10⁻⁹ differs from the exact 1.402×10⁻⁹ by about 0.1%. At T = 2Θ the exact L0/L − 1 is 0.0396 against the asymptotic 0.0394.

W itself is not monotonic: it is larger at t = 0.2 than at t = 1. At lowest order W ∝ γ_W/T = (γ_ρ/T)(L0/L), and for small x this is πλa [1 − x²/18][1 + 0.158x²] = πλa [1 + 0.102x² + …]. The vertical term grows on cooling faster than the horizontal one freezes out, so W first rises; it vanishes as T² at low temperature and so passes through a maximum. The sign of that coefficient depends on a and on the absence of umklapp. The T² law is not usable at t = 0.2, where 0.0540 × 20² = 21.6 against the exact 12.3, and at t = 0.1 it gives 5.40 against 5.01.

13. The dip

At lowest order R = R_imp + R_ph is evaluated on the same φ, so the rates add:

L/L0 = (γ0 + γ_ρ)/(γ0 + γ_W),   L0/L − 1 = (γ_W − γ_ρ)/(γ0 + γ_ρ)

with γ_ρ and γ_W the phonon rates. The right side is positive. It vanishes as T → 0, where the numerator goes as t³ over a constant, and for T ≫ Θ, where it goes as x². It therefore has a maximum, and L a minimum.

Coming up from T = 0, the vertical rate is the first phonon term to matter: L/L0 ≈ γ0/(γ0 + At³), which is ½ at

t_on = (γ0/A)^(1/3) = (10⁻⁶/0.09506)^(1/3) = 0.0219

At t = 0.01 this gives 1/1.095 = 0.913, the trial entry of the table. Above t_on the heat current is limited by phonons while ρ is still residual, and L approaches a t⁻³ fall when At³ ≫ γ0 ≫ Bt⁵. In the model this window, from t = 0.022 to the minimum near 0.079, is too narrow for that power: the steepest logarithmic slope of the exact L is about −2.1. The fall ends when Bt⁵ becomes comparable to γ0. For a clean sample, meaning γ0 ≪ At³ at the minimum and t small enough that J5 has its limiting value,

L/L0 = (γ0 + Bt⁵)/(At³) = (γ0/A) t⁻³ + (B/A) t²

The derivative −3(γ0/A)t⁻⁴ + 2(B/A)t vanishes at Bt⁵ = 3γ0/2, where the numerator is γ0 + Bt⁵ = (5/3)Bt⁵. Hence

t_min = (3γ0/2B)^(1/5),   L_min/L0 = (5B/3A) t_min²

In this clean limit the phonon resistivity at the minimum is 3/2 of the residual one; at the exact minimum of the model it is 1.40 times the residual one. The minimum ratio L_min/L0 scales as γ0^(2/5): a purer sample has a deeper dip at a lower temperature, and as γ0 → 0 the dip moves to T = 0 and becomes the monotonic T² fall.

For the model, t_min⁵ = 1.5×10⁻⁶/0.4964 = 3.02×10⁻⁶, t_min = 0.0787, and L_min/L0 = (5/3) × 5.222 × 0.0787² = 0.0539. Numerical minimization of the full trial expression gives t = 0.0770 and 0.0546; the formula differs from these by 2% and 1%. The neglected terms are of that size: γ0/At³ is 2% at t_min.

In the exact solution the rates no longer add. The minimum of a sum is at least the sum of the minima, so the total resistivity is at least the sum of the separate ones. When γ0 ≫ At³ the impurities enforce φ = η, and to first order the phonon term is the trial value At³; when γ0 ≪ At³ it is 0.661 At³. The coefficient of T² in W thus depends on purity. The row t = 0.01 shows it: L/L0 = 0.9188 with γ_ρ negligible means a total heat rate of 1.088×10⁻⁶ Ry, a phonon part of 0.088×10⁻⁶ Ry, between the clean 0.063×10⁻⁶ and the trial 0.095×10⁻⁶ and nearer the latter. At t = 0.004 the exact ratio is 0.994.

Near the minimum the heat current is in the clean regime, so A → CA in the formulas. This leaves t_min unchanged and gives L_min/L0 = 0.0539/0.6614 = 0.081. Minimizing the exact ratio numerically gives t = 0.079, T = 24.9 K, and L/L0 = 0.078, so the corrected formula is about 5% above the exact minimum. The difference lies in the charge rate: at the minimum the exact ρ is 2.40 times the residual value, against (γ0 + Bt⁵)/γ0 = 2.52, while the exact heat rate is within 0.2% of CAt³. Most of it is the a t² lowering of the phonon resistivity: scaling ϵ = 0.7% by (0.079/0.025)² gives 7% on the roughly three fifths of the numerator that are due to phonons, and the Debye cutoff of J5 removes a further 1% of that part. Two corrections of about 4% each act on the heat rate with opposite signs and nearly cancel: the impurity term, which lowers L and exceeds γ0/CAt³ ≈ 3% because the rates do not simply add, and the negative horizontal term, which raises L.

At the minimum the exact solution has ρ = 0.00295 μΩ cm and κ = 1605 W/(m K), and

L = 1605 × 2.95×10⁻¹¹/24.9 = 1.90×10⁻⁹ W Ω/K² = 0.078 L0

At T = Θ it has ρ = 1.16 μΩ cm, 943 times the residual value, and κ = 574 W/(m K), which give L = 574 × 1.16×10⁻⁸/315.8 = 2.11×10⁻⁸ W Ω/K² = 0.86 L0.

14. Where the result changes

The vertical T² term is the sturdier part. It uses only α²F ∝ ω² at small ω, equilibrium phonons and a smooth density of states, and no angle enters it. A low-frequency α²F ∝ ω^s would replace the factor z²/x² that α²F contributes to R by z^s/x^s, and give W ∝ T^s.

The T⁵ term, and with it the position and depth of the dip, depends on geometry. An umklapp process across a small gap between neighbouring pieces of Fermi surface turns the velocity through a large angle with a small q. It adds to γ_ρ without the factor q²/2k_F² until T falls well below c times the gap wavevector. If phonons are not kept in equilibrium, normal processes conserve the total momentum of electrons and phonons, a common drift of electrons and phonons is not relaxed by them, and γ_ρ falls below Bt⁵. On a non-spherical surface a trial function proportional to the velocity replaces the weight 1 − cos θ by the squared change of velocity, but this gives only an upper bound on the resistivity, because the true solution has an angular structure of its own.

If q_D > 2k_F, phonons beyond 2k_F cannot connect two points of the sphere. The cutoff becomes q = 2k_F, so in every formula Θ is replaced by 2ck_F, a by 2, and λ by 2N0G/c, which is the old λ times (2k_F/q_D)²; the ratio λ/Θ² that fixes α²F is unchanged. Electron-electron scattering, which also relaxes heat vertically, and heat conduction by the lattice add channels that are absent here. The return to L0 at high temperature needs Θ ≪ T ≪ E_F, and the return at low temperature needs the residual scattering to be elastic with a rate that is constant over a few T around μ.
